# Automotion of a Free Domain Wall as Its Tilt Relaxes: test program

```python
"""Automotion of a free magnetic domain wall.

Result under test: a wall whose tilt relaxes from phi0 to phi_end, without
field or current, moves by (Q/alpha) * integral of width(phi) dphi taken from
phi_end to phi0. For nearly constant width: distance = width*|change of phi|/alpha.

Symbols: alpha = Gilbert damping; Q = +1 if m_z falls from + to - along x,
otherwise -1; phi = tilt from the easy transverse axis; K = easy-axis
anisotropy; K_perp = transverse anisotropy; kappa = K_perp/K; A = exchange.
Reduced units: length sqrt(A/K), field 2K/Ms (in tesla),
time 1/(gamma*2K/Ms). The grid simulation solves the
Landau-Lifshitz-Gilbert equation in one dimension: the wall stays straight, with
one tilt across the track, and its profile along x is assumed only at the start.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkinc

# ---------- example parameters (SI), rough Co/Ni multilayer regime ----------
Ms, A, K, K_perp = 7.0e5, 1.0e-11, 3.0e5, 3.0e4
damping, tilt_deg = 0.05, 60.0
track_width, thickness, temperature = 200e-9, 3e-9, 300.0
pinning_fields = (1e-3, 5e-3)
gamma = const.physical_constants["electron gyromag. ratio"][0]
length_unit = np.sqrt(A / K)
field_unit = 2 * K / Ms
time_unit = 1 / (gamma * field_unit)
kappa_ex = K_perp / K
tilt = np.radians(tilt_deg)


def width(phi, kappa):
    """Wall width in reduced units."""
    return 1 / np.sqrt(1 + kappa * np.sin(phi) ** 2)


def wall(x, q, phi, delta, Q):
    """Unit magnetization of a wall, components along the first axis."""
    s = 1 / np.cosh((x - q) / delta)
    return np.array([s * np.cos(phi), s * np.sin(phi),
                     -Q * np.tanh((x - q) / delta)])


# ---------- integrals of the force balance, from finite differences ----------
xf = np.linspace(-30, 30, 12001)
dxf = xf[1] - xf[0]
for Q in (1, -1):
    q_rate, phi_rate, delta_rate, delta, eps = 0.7, -0.4, 0.3, 1.3, 1e-5
    later = wall(xf, eps * q_rate, 0.5 + eps * phi_rate,
                 delta + eps * delta_rate, Q)
    before = wall(xf, -eps * q_rate, 0.5 - eps * phi_rate,
                  delta - eps * delta_rate, Q)
    m_now = wall(xf, 0.0, 0.5, delta, Q)
    m_dot = (later - before) / (2 * eps)
    m_x = np.gradient(m_now, dxf, axis=1)
    gyro = np.sum(m_x * np.cross(m_now, m_dot, axis=0)) * dxf
    drag = np.sum(m_x * m_dot) * dxf
    assert abs(gyro + 2 * Q * phi_rate) < 1e-4
    assert abs(drag + 2 * q_rate / delta) < 1e-4

# ---------- full grid simulation, several walls side by side ----------
h_pin = pinning_fields[0] / field_unit
steady_tilt = 0.5 * np.arcsin(2 * h_pin / (damping * kappa_ex))
# columns: alpha, kappa, initial tilt, Q, applied field, expected travel
runs = np.array([
    [damping, kappa_ex, tilt, 1, 0, tilt / damping],
    [damping, kappa_ex, tilt, -1, 0, -tilt / damping],
    [0.1, 0.10, np.radians(60), 1, 0, 10],
    [0.1, 0.05, np.radians(60), 1, 0, 10],
    [0.1, 0.10, np.radians(30), 1, 0, 5],
    [0.1, 0.10, np.radians(120), 1, 0, -10],
    [damping, kappa_ex, tilt, 1, -h_pin, 20],
    [damping, kappa_ex, steady_tilt, 1, h_pin, 20]])
alpha, kappa, phi0, charge, field, guess = runs.T
R, N, dx, dt, steps, stride = len(runs), 100, 0.45, 0.085, 16500, 100
x = (np.arange(N) + 0.5) * dx
middle = N * dx / 2

# sixth-order second derivative with mirror ends
stencil = {0: -49 / 18, 1: 3 / 2, 2: -3 / 20, 3: 1 / 90}
lap = np.zeros((N, N))
for i in range(N):
    for k in range(-3, 4):
        j = i + k
        j = -1 - j if j < 0 else (2 * N - 1 - j if j >= N else j)
        lap[i, j] += stencil[abs(k)] / dx ** 2

m = np.empty((N, 3, R))
for r in range(R):
    m[:, :, r] = wall(x, middle - guess[r] / 2, phi0[r],
                      width(phi0[r], kappa[r]), charge[r]).T
prefactor = 1 / (1 + alpha ** 2)


def rate(m):
    """Landau-Lifshitz-Gilbert equation solved for dm/dt."""
    h = (lap @ m.reshape(N, 3 * R)).reshape(N, 3, R)
    h[:, 2] += m[:, 2] + field
    h[:, 1] -= kappa * m[:, 1]
    mx, my, mz = m[:, 0], m[:, 1], m[:, 2]
    hx, hy, hz = h[:, 0], h[:, 1], h[:, 2]
    dot = mx * hx + my * hy + mz * hz
    out = np.empty_like(m)
    out[:, 0] = mz * hy - my * hz - alpha * (mx * dot - hx)
    out[:, 1] = mx * hz - mz * hx - alpha * (my * dot - hy)
    out[:, 2] = my * hx - mx * hy - alpha * (mz * dot - hz)
    out *= prefactor
    return out


times, centres, tilts = [], [], []
for n in range(steps + 1):
    if n % stride == 0:
        times.append(n * dt)
        centres.append(middle + charge / 2 * dx * m[:, 2].sum(axis=0))
        tilts.append(np.arctan2(m[:, 1].sum(axis=0), m[:, 0].sum(axis=0)))
    k1 = rate(m)
    k2 = rate(m + dt / 2 * k1)
    k3 = rate(m + dt / 2 * k2)
    k4 = rate(m + dt * k3)
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    m /= np.sqrt((m * m).sum(axis=1, keepdims=True))
times, centres = np.array(times), np.array(centres)
tilts = phi0 + np.angle(np.exp(1j * (np.array(tilts) - phi0)))
travel = centres[-1] - centres[0]

# ---------- displacement law ----------
simple = charge * (phi0 - tilts[-1]) / alpha
full = charge / alpha * (ellipkinc(phi0, -kappa) - ellipkinc(tilts[-1], -kappa))
for r in range(6):
    assert abs(travel[r] / full[r] - 1) < 3e-3
    assert 1 / np.sqrt(1 + kappa[r]) < travel[r] / simple[r] < 1.002
# halving K_perp leaves the distance nearly unchanged
assert abs(travel[3] / travel[2] - 1) < 0.01

# ---------- time law and speed law ----------
tau = (1 + damping ** 2) / (damping * kappa_ex)
tilt_law = np.arctan(np.tan(tilt) * np.exp(-times / tau))
assert np.max(np.abs(tilts[:, 0] - tilt_law)) < 5e-3


def speed(phi):
    return (width(phi, kappa_ex) * kappa_ex * np.sin(2 * phi)
            / (2 * (1 + damping ** 2)))


measured_speed = (centres[2:, 0] - centres[:-2, 0]) / (times[2:] - times[:-2])
speed_error = np.abs(measured_speed - speed(tilts[1:-1, 0]))
assert np.max(speed_error) < 0.01 * np.max(measured_speed)


# ---------- constant dry friction, and steady mobility ----------
# (a static pinning landscape with the same peak field can take a very
# different distance, so a depinning field is not the friction field)
def stopping_distance(h):
    stop = 0.5 * np.arcsin(2 * damping * h / kappa_ex)

    def slope(phi):
        drive = kappa_ex / 2 * np.sin(2 * phi)
        return (width(phi, kappa_ex) * (drive - damping * h)
                / (damping * drive + h))
    return quad(slope, stop, tilt)[0]


furthest = np.max(centres[:, 6]) - centres[0, 6]
assert abs(furthest / stopping_distance(h_pin) - 1) < 0.01
probe = 60
steady_speed = (centres[probe, 7] - centres[0, 7]) / times[probe]
steady_law = h_pin * width(steady_tilt, kappa_ex) / damping
assert abs(steady_speed / steady_law - 1) < 0.01

# ---------- numbers of the example ----------
nm, ns = length_unit * 1e9, time_unit * 1e9
distance_simple = tilt / damping * nm
distance_full = ellipkinc(tilt, -kappa_ex) / damping * nm
t90 = tau * np.log(np.tan(tilt) / np.tan(0.1 * tilt))
section = track_width * thickness
# mobility: speed per force, with force = 2*Ms*B*section
mobility = gamma * length_unit / (2 * damping * Ms * section)
diffusion = const.k * temperature * mobility
wander = np.sqrt(2 * diffusion * t90 * time_unit) * 1e9
to_speed = length_unit / time_unit

print(f"saturation magnetization Ms = {Ms/1e3:.0f} kA/m")
print(f"exchange A = {A*1e12:.0f} pJ/m")
print(f"easy-axis anisotropy K = {K/1e3:.0f} kJ/m3")
print(f"transverse anisotropy K_perp = {K_perp/1e3:.0f} kJ/m3")
print(f"ratio K_perp/K = {kappa_ex:.2f}")
print(f"damping alpha = {damping:.2f}")
print(f"initial tilt = {tilt_deg:.0f} deg = {tilt:.4f} rad")
print(f"gyromagnetic ratio = {gamma:.4e} rad/(s T)")
print(f"transverse field mu0*H_K = {kappa_ex*field_unit*1e3:.1f} mT")
print(f"wall width at zero tilt = {nm:.3f} nm")
print(f"wall width at initial tilt = {width(tilt, kappa_ex)*nm:.3f} nm")
print(f"displacement, constant width = {distance_simple:.1f} nm")
print(f"displacement, varying width = {distance_full:.1f} nm")
print(f"width correction = {100*(distance_full/distance_simple-1):.2f} %")
print(f"relaxation time tau = {tau*ns:.3f} ns")
print(f"time to lose 90 % of the tilt = {t90*ns:.2f} ns")
print(f"initial speed = {speed(tilt)*to_speed:.1f} m/s")
print(f"speed at 45 deg tilt = {speed(np.pi/4)*to_speed:.1f} m/s")
print(f"simulated time = {times[-1]*ns:.2f} ns")
print(f"tilt left at end of example run = {np.degrees(tilts[-1,0]):.3f} deg")
print("Grid simulation against formulas (to the tilt reached at the end):")
for r in range(6):
    print(f" alpha={alpha[r]:.2f} K_perp/K={kappa[r]:.2f} "
          f"tilt={np.degrees(phi0[r]):.0f} deg Q={charge[r]:+.0f}: "
          f"simulated {travel[r]*nm:.2f} nm, "
          f"varying width {full[r]*nm:.2f} nm, "
          f"constant width {simple[r]*nm:.2f} nm")
print(f"simulated stop in 1 mT opposing field = {furthest*nm:.1f} nm")
for b in pinning_fields:
    print(f"stopping distance, constant dry friction of {b*1e3:.0f} mT = "
          f"{stopping_distance(b/field_unit)*nm:.1f} nm")
print(f"steady tilt in 1 mT driving field = {np.degrees(steady_tilt):.2f} deg")
print(f"steady speed at 1 mT, simulated = {steady_speed*to_speed:.2f} m/s")
print(f"steady speed at 1 mT, formula = {steady_law*to_speed:.2f} m/s")
print(f"track width = {track_width*1e9:.0f} nm")
print(f"track thickness = {thickness*1e9:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"long-time diffusion constant of a straight wall = {diffusion*1e9:.1f} nm2/ns".replace(
    f"{diffusion*1e9:.1f}", f"{diffusion*1e18/1e9:.1f}"))
print(f"long-time law for rms wandering put at the 90 % time (too large for a straight wall with a sharp initial tilt) = {wander:.1f} nm")
print("every check passed")
```

Running it gives:

```
saturation magnetization Ms = 700 kA/m
exchange A = 10 pJ/m
easy-axis anisotropy K = 300 kJ/m3
transverse anisotropy K_perp = 30 kJ/m3
ratio K_perp/K = 0.10
damping alpha = 0.05
initial tilt = 60 deg = 1.0472 rad
gyromagnetic ratio = 1.7609e+11 rad/(s T)
transverse field mu0*H_K = 85.7 mT
wall width at zero tilt = 5.774 nm
wall width at initial tilt = 5.568 nm
displacement, constant width = 120.9 nm
displacement, varying width = 119.2 nm
width correction = -1.42 %
relaxation time tau = 1.328 ns
time to lose 90 % of the tilt = 3.72 ns
initial speed = 36.3 m/s
speed at 45 deg tilt = 42.4 m/s
simulated time = 9.29 ns
tilt left at end of example run = 0.090 deg
Grid simulation against formulas (to the tilt reached at the end):
 alpha=0.05 K_perp/K=0.10 tilt=60 deg Q=+1: simulated 118.94 nm, varying width 119.03 nm, constant width 120.74 nm
 alpha=0.05 K_perp/K=0.10 tilt=60 deg Q=-1: simulated -118.94 nm, varying width -119.03 nm, constant width -120.74 nm
 alpha=0.10 K_perp/K=0.10 tilt=60 deg Q=+1: simulated 59.58 nm, varying width 59.60 nm, constant width 60.46 nm
 alpha=0.10 K_perp/K=0.05 tilt=60 deg Q=+1: simulated 59.89 nm, varying width 59.93 nm, constant width 60.36 nm
 alpha=0.10 K_perp/K=0.10 tilt=30 deg Q=+1: simulated 30.08 nm, varying width 30.10 nm, constant width 30.23 nm
 alpha=0.10 K_perp/K=0.10 tilt=120 deg Q=+1: simulated -59.58 nm, varying width -59.60 nm, constant width -60.46 nm
simulated stop in 1 mT opposing field = 67.2 nm
stopping distance, constant dry friction of 1 mT = 67.2 nm
stopping distance, constant dry friction of 5 mT = 26.7 nm
steady tilt in 1 mT driving field = 13.91 deg
steady speed at 1 mT, simulated = 20.26 m/s
steady speed at 1 mT, formula = 20.27 m/s
track width = 200 nm
track thickness = 3 nm
temperature = 300 K
long-time diffusion constant of a straight wall = 100.3 nm2/ns
long-time law for rms wandering put at the 90 % time (too large for a straight wall with a sharp initial tilt) = 27.3 nm
every check passed
```
